**Nuclear relaxation with line nodes, clean and with strong impurities**

The program studies R, the nuclear relaxation rate divided by its normal-metal value at the same temperature, for a gap Δ0 cos 2φ. It asserts that the spectral formula for the rate agrees with a direct many-body calculation on a small disordered system. It also asserts the clean low-temperature law R → (π²/3)(kT/Δ0)², the logarithmic divergence for an isotropic gap and its absence for the nodal gap. The output shows that a small hump remains in the clean model, with a largest R of 1.06 just below Tc. For impurities, the assertions cover the single-impurity scattering matrix and, for unitary scatterers treated with impurity-averaged densities, the residual density n0 (in units of the normal density) and the limit R → n0². With Δ0/k = 20 K and a scattering parameter Γ = 10⁻⁴Δ0 in this unitary limit, the output gives n0 = 0.0207 and a crossover near 0.23 K. It also shows a minimum of R at 0.76 n0² near 0.10 K, so the linear law holds as a low-temperature limit.

## Program and output

```python
"""NMR relaxation in a superconductor with line nodes.

Result under test: R = (1/T1)/(1/T1 of the normal metal at the same T) is
    R = integral dE (-df/dE) [n(E)^2 + m(E)^2].
For the gap D0*cos(2 phi): m = 0, R -> (pi^2/3)(kT/D0)^2 when clean, and
R -> n0^2 when unitary impurities leave a residual density n0 = N(0)/N0
and R is computed from impurity-averaged densities.
Symbols: n, m  normal and anomalous densities in units of N0;
G(z) = <z/sqrt(z^2+D^2)>, z = -i*E on the real energy axis when clean;
Gam  impurity scattering parameter;  gamma  value of z at zero energy.
Energies are in units of D0 unless stated; the gap equation uses kTc = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipkm1

pi = np.pi


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# --- Spin-flip rate of a disordered pairing Hamiltonian: Fock space vs modes
rng = np.random.default_rng(4)
sites = 3
h = rng.normal(size=(sites, sites))
h = (h + h.T) / 2
pair = rng.normal(size=(sites, sites))
pair = (pair + pair.T) / 2
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
ops = []
for j in range(2 * sites):
    mat = np.eye(1)
    for k in range(2 * sites):
        factor = parity if k < j else (lower if k == j else np.eye(2))
        mat = np.kron(mat, factor)
    ops.append(mat)
up, dn = ops[:sites], ops[sites:]
ham = np.zeros((4**sites, 4**sites))
for i in range(sites):
    for j in range(sites):
        ham += h[i, j] * (up[i].T @ up[j] + dn[i].T @ dn[j])
        create = up[i].T @ dn[j].T
        ham += pair[i, j] * (create + create.T)
temp, freq, width = 0.7, 0.2, 0.3


def line(x):
    return np.exp(-x**2 / (2 * width**2))


def fermi(e):
    return 1 / (np.exp(e / temp) + 1)


levels, states = np.linalg.eigh(ham)
weights = np.exp(-(levels - levels[0]) / temp)
weights /= weights.sum()
flip = states.T @ (dn[0].T @ up[0]) @ states
rate_fock = np.sum(flip**2 * weights[None, :]
                   * line(freq - levels[:, None] + levels[None, :]))
modes, vec = np.linalg.eigh(np.block([[h, pair], [pair, -h]]))
rho, anom = vec[0]**2, vec[0] * vec[sites]
thermal = (fermi(modes)[:, None] * (1 - fermi(modes))[None, :]
           * line(freq - modes[None, :] + modes[:, None]))
rate_modes = np.sum((np.outer(rho, rho) + np.outer(anom, anom)) * thermal)
rate_no_anom = np.sum(np.outer(rho, rho) * thermal)
assert close(rate_modes, rate_fock, 1e-9)
assert abs(rate_no_anom / rate_fock - 1) > 1e-3


# --- Clean densities; s is the distance |x-1| from the gap edge, x = E/D0
def n_below(s):
    return 2 / pi * (1 - s) * ellipkm1(s * (2 - s))


def n_above(s):
    return 2 / pi * ellipkm1(s * (2 + s) / (1 + s)**2)


def m_below(s):
    return np.log((2 - s) / s) / pi


def m_above(s):
    return np.log((2 + s) / s) / pi


# Angular averages from the definition, with c = |cos| = x*sin(u) if x < 1
x = 0.5
n_def = 2 / pi * quad(lambda u: x / np.sqrt(1 - (x*np.sin(u))**2), 0, pi/2)[0]
m_def = 2 / pi * quad(lambda u: x * np.sin(u)
                      / np.sqrt(1 - (x*np.sin(u))**2), 0, pi/2)[0]
assert close(n_below(0.5), n_def, 1e-8) and close(m_below(0.5), m_def, 1e-8)
n_def = 2 / pi * quad(lambda u: 2 / np.sqrt(4 - np.cos(u)**2), 0, pi/2)[0]
m_def = 2 / pi * quad(lambda u: np.cos(u)
                      / np.sqrt(4 - np.cos(u)**2), 0, pi/2)[0]
assert close(n_above(1.0), n_def, 1e-8) and close(m_above(1.0), m_def, 1e-8)
assert close(n_below(1e-6), np.log(8e6) / pi, 1e-4)
assert close(n_above(1e-6), np.log(8e6) / pi, 1e-4)

# Node-slope rule on another gap; the integrated density is <sqrt(E^2-D^2)>
phi = (np.arange(400000) + 0.5) * 2 * pi / 400000
other_gap = np.cos(2 * phi) + 0.1 * np.cos(6 * phi)
e_small = 0.02
counted = np.mean(np.sqrt(np.maximum(e_small**2 - other_gap**2, 0)))
node_slope = abs(-2 * np.sin(pi / 2) - 0.6 * np.sin(3 * pi / 2))
assert close(2 * counted / e_small**2, 4 / (2 * node_slope), 0.01)


def minus_df(e, t):
    q = np.exp(-e / t)
    return q / (t * (1 + q)**2)


def ratio_clean(t, sign_change=True):
    """R at t = kT/D0 for cos(2 phi), or for its modulus."""
    on = 0.0 if sign_change else 1.0

    def low(s):
        return minus_df(1 - s, t) * (n_below(s)**2 + on * m_below(s)**2)

    def high(s):
        return minus_df(1 + s, t) * (n_above(s)**2 + on * m_above(s)**2)

    cuts = [0.0] + ([1 - 10 * t] if 10 * t < 1 else []) + [1.0]
    total = sum(quad(low, a, b, limit=200)[0] for a, b in zip(cuts, cuts[1:]))
    top = 40 * t
    cuts = [0.0] + [10.0**k for k in range(8) if 10.0**k < top] + [top]
    total += sum(quad(high, a, b, limit=200)[0]
                 for a, b in zip(cuts, cuts[1:]))
    return 2 * total


def cubic_law(t):
    return pi**2 / 3 * t**2


assert close(ratio_clean(0.02) / cubic_law(0.02),
             1 + 7 * pi**2 / 10 * 0.02**2, 1e-4)
assert close(ratio_clean(0.005, False) / cubic_law(0.005),
             1 + 4 / pi**2, 1e-3)

# --- Hump coefficient: direct integral against the analyticity identity
hump_direct = (quad(lambda s: n_below(s)**2 - 1, 0, 1, limit=200)[0]
               + quad(lambda s: n_above(s)**2 - 1, 0, 1, limit=200)[0]
               + quad(lambda s: n_above(s)**2 - 1, 1, np.inf, limit=200)[0])
hump = quad(lambda y: (2 / pi * y * ellipkm1(y * y))**2, 0, 1)[0]
assert close(hump_direct, hump, 1e-5)
assert close((ratio_clean(1000.0) - 1) * 2000.0, hump, 0.01)


# --- Complex G by the arithmetic-geometric mean, branch Re z > 0
def agm(z):
    a, b = z, np.sqrt(z * z + 1)
    for _ in range(12):
        a, b = (a + b) / 2, np.sqrt(a) * np.sqrt(b)
    return a


def g_angle(z):
    return 2 / pi * quad(lambda u: z / np.sqrt(z * z + np.sin(u)**2),
                         0, pi / 2, points=[min(5 * z, 1.0)], limit=200)[0]


assert close(0.3 / agm(0.3), g_angle(0.3), 1e-8)

# --- Gap edge: isotropic gap diverges with vanishing broadening, d-wave not
t_edge = 0.5
log_s = np.linspace(np.log(1e-12), 0, 8001)
log_high = np.linspace(np.log(1e-12), np.log(40 * t_edge), 8001)


def broadened(eta, isotropic):
    total = 0.0
    for sign, grid in ((-1, log_s), (1, log_high)):
        s = np.exp(grid)
        e = 1 + sign * s
        z = eta - 1j * e
        if isotropic:
            root = np.sqrt(z * z + 1)
            dens = (z / root).real**2 + (1 / root).imag**2
        else:
            dens = (z / agm(z)).real**2
        total += trapezoid(2 * minus_df(e, t_edge) * dens * s, grid)
    return total


etas = [1e-3, 1e-4, 1e-5]
iso = [broadened(eta, True) for eta in etas]
dwave = [broadened(eta, False) for eta in etas]
step_law = 2 * minus_df(1.0, t_edge) * np.log(10)
assert close(iso[2] - iso[1], step_law, 0.01)
assert abs(dwave[2] - dwave[1]) < 2e-3
assert close(dwave[2], ratio_clean(t_edge), 1e-3)

# --- Weak-coupling gap amplitude, in units of kTc
theta = (np.arange(64) + 0.5) * pi / 128
cos2 = np.cos(theta)**2


def gap(t):
    w = pi * t * (2 * np.arange(1000) + 1)

    def mismatch(d):
        mean = np.mean(2 * cos2 / np.sqrt(w[:, None]**2 + d*d*cos2), axis=1)
        return 2 * pi * t * np.sum(mean - 1 / w) - np.log(t)

    return brentq(mismatch, 1e-7, 3.0)


gap_zero = 2 * pi * np.exp(-np.euler_gamma - 0.5)
assert close(gap(0.05), gap_zero, 3e-4)


def peak(func, lo):
    res = minimize_scalar(lambda t: -func(t), bounds=(lo, 0.9999),
                          method="bounded", options={"xatol": 1e-5})
    return res.x, -res.fun


t_peak, r_peak = peak(lambda t: ratio_clean(t / gap(t)), 0.7)
t_rate, rate_peak = peak(lambda t: t * ratio_clean(t / gap(t)), 0.8)
t_mod, r_mod = peak(lambda t: ratio_clean(t / gap(t), False), 0.5)
assert r_peak > 1 and rate_peak > 1 and r_mod > r_peak

# --- T-matrix of one impurity: full matrix inversion vs closed form
xi = np.repeat(np.linspace(-3, 3, 30), 8)
dk = np.tile(np.cos((np.arange(8) + 0.5) * pi / 8), 30)
nk, w_imp, v_imp = len(xi), 0.2, 1.5
h_clean = np.block([[np.diag(xi), np.diag(dk)], [np.diag(dk), -np.diag(xi)]])
h_imp = np.kron(np.diag([1.0, -1.0]), np.full((nk, nk), v_imp / nk))


def local_green(matrix):
    full = np.linalg.inv(1j * w_imp * np.eye(2 * nk) - matrix)
    return full.reshape(2, nk, 2, nk).sum(axis=(1, 3)) / nk


g_clean = local_green(h_clean)
g_inv = np.linalg.inv(g_clean)
t_exact = g_inv @ (local_green(h_clean + h_imp) - g_clean) @ g_inv
b = np.mean(w_imp / (w_imp**2 + xi**2 + dk**2))
t_form = (np.diag([1, -1]) / v_imp - 1j * b * np.eye(2)) / (v_imp**-2 + b*b)
assert np.max(abs(t_exact - t_form)) < 1e-8


# --- Unitary impurities: z = s + Gam/G(z), with s = -i*E or s = Matsubara
def solve_unitary(s, gam):
    s = np.asarray(s, dtype=complex)
    z = s + 0.05
    for _ in range(100):
        z = (s + np.sqrt(s * s + 4 * gam * agm(z))) / 2
    g = z / agm(z)
    assert np.max(abs(z - s - gam / g)) < 1e-9
    return z, g


gam = 1e-4
gamma = brentq(lambda y: y * g_angle(y) - gam, 1e-4, 0.5)
n0 = gam / gamma
z_zero, g_zero = solve_unitary([0.0], gam)
assert close(g_zero[0].real, n0, 1e-6)
assert close(gamma**2, pi * gam / (2 * np.log(4 / gamma)), 1e-3)

energy = np.concatenate([np.linspace(0, 0.1, 2001),
                         np.linspace(0.1, 1.5, 7001)[1:],
                         np.geomspace(1.5, 60, 800)[1:]])
n_dirty = solve_unitary(-1j * energy, gam)[1].real
w_mats = 0.3
g_mats = solve_unitary([w_mats], gam)[1][0].real
g_disp = 1 + 2 / pi * trapezoid((n_dirty - 1) * w_mats
                                / (energy**2 + w_mats**2), energy)
assert close(g_disp, g_mats, 1e-3)


def ratio_dirty(t):
    return 2 * trapezoid(minus_df(energy, t) * n_dirty**2, energy)


# Low-temperature expansion, on a finer grid
fine = np.linspace(0, 0.02, 801)
n_fine = solve_unitary(-1j * fine, gam)[1].real
curv = 2 * (n_fine[4] - n_fine[0]) / fine[4]**2
t_low = 1e-4
excess = 2 * trapezoid(minus_df(fine, t_low)
                       * (n_fine**2 - n_fine[0]**2), fine)
assert close(excess, pi**2 / 3 * n0 * curv * t_low**2, 0.05)
assert close(ratio_dirty(5e-4), n0**2, 0.02)

# Weak scatterers: zero-energy solution of gamma = Gam*G(gamma)
gam_born = 0.3
born = brentq(lambda y: gam_born * g_angle(y) / y - 1, 1e-4, 1.0)
born_law = 4 * np.exp(-pi / (2 * gam_born))
assert close(born, born_law, 0.01)
log_n0_born = (np.log(4 / gam) - pi / (2 * gam)) / np.log(10)

# --- Worked example
gap_kelvin, korringa = 20.0, 0.10
tc = gap_kelvin / gap_zero
t_star = np.sqrt(3) * n0 / pi * gap_kelvin
gap_left = gap(2.0 / tc) / gap_zero
assert gap_left > 0.99
scan = np.geomspace(5e-4, 0.05, 150)
r_scan = np.array([ratio_dirty(t) for t in scan])
i_min = int(np.argmin(r_scan))


def exponent(func, t1, t2):
    return 1 + np.log(func(t2) / func(t1)) / np.log(t2 / t1)


exp_clean = exponent(ratio_clean, 0.025, 0.05)
exp_dirty = exponent(ratio_dirty, 0.025, 0.05)
exp_low = exponent(ratio_dirty, 5e-4, 1e-3)
assert abs(exp_clean - 3) < 0.1 and abs(exp_low - 1) < 0.1
mev = const.k * gap_kelvin / const.e * 1e3
quantum = const.h * 10e6 / const.k * 1e3

print(f"Fock-space spin-flip rate (arb. units) {rate_fock:.6f}")
print(f"mode formula, with anomalous part      {rate_modes:.6f}")
print(f"mode formula, anomalous part dropped   {rate_no_anom:.6f}")
print(f"R/(T^3 law) at kT = 0.02 D0  {ratio_clean(0.02)/cubic_law(0.02):.5f}")
print(f"R/(T^3 law) at kT = 0.05 D0  {ratio_clean(0.05)/cubic_law(0.05):.4f}")
print(f"R/(T^3 law) at kT = 0.10 D0  {ratio_clean(0.10)/cubic_law(0.10):.4f}")
print("R at kT = 0.5 gap: broadening/gap, isotropic, d-wave")
for eta, r_i, r_d in zip(etas, iso, dwave):
    print(f"  {eta:.0e}  {r_i:.4f}  {r_d:.4f}")
print(f"predicted isotropic rise per decade {step_law:.4f}")
print(f"hump coefficient J, direct   {hump_direct:.6f}")
print(f"hump coefficient J, identity {hump:.6f}")
print(f"D0(0)/kTc, d-wave {gap_zero:.4f}")
print(f"largest R, d-wave: {r_peak:.4f} at T/Tc = {t_peak:.3f}")
print(f"largest (1/T1)/(1/T1 at Tc): {rate_peak:.4f} at {t_rate:.3f} Tc")
print(f"largest R, |cos 2phi| gap: {r_mod:.4f} at T/Tc = {t_mod:.3f}")
print(f"input D0/k {gap_kelvin:.1f} K, D0 = {mev:.4f} meV")
print(f"input normal 1/(T1 T) {korringa:.2f} 1/(s K)")
print(f"input Gam/D0 {gam:.1e}, Gam/k = {gam*gap_kelvin*1e3:.2f} mK")
print(f"clean Tc {tc:.3f} K")
print(f"clean gap at 2 K / gap at 0 K {gap_left:.4f}")
print(f"h*(10 MHz)/k {quantum:.3f} mK")
print(f"gamma/D0 {gamma:.6f}, gamma/k = {gamma*gap_kelvin*1e3:.2f} mK")
print(f"residual density n0 {n0:.5f}, n0^2 = {n0**2:.4e}")
print(f"residual 1/(T1 T) {korringa*n0**2:.4e} 1/(s K)")
print(f"crossover T* {t_star:.4f} K")
print(f"D0^2 * n''(0) {curv:.2f}")
print(f"smallest dirty R/n0^2 {r_scan[i_min]/n0**2:.4f}"
      f" at {scan[i_min]*gap_kelvin:.3f} K")
print(f"Born test, Gam = 0.3 D0: gamma/D0 {born:.5f}, law {born_law:.5f}")
print(f"log10(n0), Born, Gam = 1e-4 D0: {log_n0_born:.1f}")
print("T (K), R clean, R dirty, 1/T1 clean (1/s), 1/T1 dirty (1/s)")
for kelvin in (0.01, 0.02, 0.1, 0.2, 0.5, 1.0, 2.0):
    rc = ratio_clean(kelvin / gap_kelvin)
    rd = ratio_dirty(kelvin / gap_kelvin)
    print(f"  {kelvin:.2f} {rc:.3e} {rd:.3e}"
          f" {korringa*kelvin*rc:.3e} {korringa*kelvin*rd:.3e}")
print(f"exponent of 1/T1, clean, 0.5 to 1 K {exp_clean:.3f}")
print(f"exponent of 1/T1, dirty, 0.5 to 1 K {exp_dirty:.3f}")
print(f"exponent of 1/T1, dirty, 0.01 to 0.02 K {exp_low:.3f}")
print("every check passed")
```

It prints:

```
Fock-space spin-flip rate (arb. units) 0.038154
mode formula, with anomalous part      0.038154
mode formula, anomalous part dropped   0.028976
R/(T^3 law) at kT = 0.02 D0  1.00279
R/(T^3 law) at kT = 0.05 D0  1.0183
R/(T^3 law) at kT = 0.10 D0  1.0960
R at kT = 0.5 gap: broadening/gap, isotropic, d-wave
  1e-03  2.8759  0.7579
  1e-04  3.8420  0.7595
  1e-05  4.8090  0.7597
predicted isotropic rise per decade 0.9670
hump coefficient J, direct   0.474334
hump coefficient J, identity 0.474334
D0(0)/kTc, d-wave 2.1397
largest R, d-wave: 1.0636 at T/Tc = 0.978
largest (1/T1)/(1/T1 at Tc): 1.0462 at 0.988 Tc
largest R, |cos 2phi| gap: 1.3328 at T/Tc = 0.937
input D0/k 20.0 K, D0 = 1.7235 meV
input normal 1/(T1 T) 0.10 1/(s K)
input Gam/D0 1.0e-04, Gam/k = 2.00 mK
clean Tc 9.347 K
clean gap at 2 K / gap at 0 K 0.9961
h*(10 MHz)/k 0.480 mK
gamma/D0 0.004835, gamma/k = 96.71 mK
residual density n0 0.02068, n0^2 = 4.2768e-04
residual 1/(T1 T) 4.2768e-05 1/(s K)
crossover T* 0.2280 K
D0^2 * n''(0) -151.19
smallest dirty R/n0^2 0.7587 at 0.102 K
Born test, Gam = 0.3 D0: gamma/D0 0.02128, law 0.02129
log10(n0), Born, Gam = 1e-4 D0: -6817.3
T (K), R clean, R dirty, 1/T1 clean (1/s), 1/T1 dirty (1/s)
  0.01 8.220e-07 4.251e-04 8.220e-10 4.251e-07
  0.02 3.290e-06 4.173e-04 6.580e-09 8.346e-07
  0.10 8.226e-05 3.246e-04 8.226e-07 3.246e-06
  0.20 3.292e-04 4.641e-04 6.584e-06 9.283e-06
  0.50 2.065e-03 2.114e-03 1.033e-04 1.057e-04
  1.00 8.375e-03 8.390e-03 8.375e-04 8.390e-04
  2.00 3.606e-02 3.605e-02 7.211e-03 7.210e-03
exponent of 1/T1, clean, 0.5 to 1 K 3.020
exponent of 1/T1, dirty, 0.5 to 1 K 2.989
exponent of 1/T1, dirty, 0.01 to 0.02 K 0.973
every check passed
```
